# How one atomic interface step rotates the silicon intervalley coupling phase

## Question

I am working on an electron held against a (001) Si/SiGe interface. The two low-lying valleys sit at $\pm k_0$ along the growth axis $z$, with $k_0=\kappa\,2\pi/a$ and $\kappa\approx0.85$, where $a$ is the cubic lattice constant. The interface couples them through a complex number $\Delta$. I am asked to show that an interface step of height $a/4$ rotates the phase of $\Delta$ by about $0.85\pi$.

With plane waves this is one line: the product of the two valley states varies as $e^{-2ik_0z}$, so a shift by $a/4$ gives the phase $2k_0a/4$. But the real states are Bloch functions, and $a/4$ is not a lattice translation along $z$. Two layers, $a/2$, can be reached by a lattice vector, so I trust the phase $k_0a$ for a double step. Taking the square root for a single step leaves a sign open, and a sign is a phase of $\pi$. The answer could then be $-0.15\pi$ instead of $0.85\pi$. What fixes it? And what does the rotation do to a dot that lies across a step?

## Answer

Your objection is sound. The sign is fixed by a symmetry of the diamond lattice that combines a rise of $a/4$ with a quarter turn.

**Setting up the coupling.** Leave out spin, and let the envelope $F(z)$ be real and broad in the plane. The valley states are $\psi_\pm=e^{\pm ik_0z}u_\pm(\mathbf r)$, with $u_\pm$ lattice-periodic. To first order in the interface potential $U$,

$$\Delta=\int F^2(z)\,U(\mathbf r)\,P(\mathbf r)\,d^3r,\qquad P=\psi_+^*\psi_- .$$

We need to know how $P$ changes from one atomic layer to the next.

**The screw operation.** Put the origin midway between two bonded atoms, so that the atoms sit at $\pm\boldsymbol\tau$, $\boldsymbol\tau=\tfrac a8(1,1,1)$, plus the face-centred cubic lattice vectors. Define

$$S(x,y,z)=\left(-y,\;x+\tfrac a4,\;z+\tfrac a4\right).$$

It sends $-\boldsymbol\tau$ to $\boldsymbol\tau$. It sends $\boldsymbol\tau$ to $\tfrac a8(-1,3,3)=-\boldsymbol\tau+(0,\tfrac a2,\tfrac a2)$, which is again an atomic site. A quarter turn also preserves the face-centred cubic lattice, so $S$ maps the crystal onto itself, one layer higher.

The function $\psi_+(S\mathbf r)$ therefore has the same energy as $\psi_+(\mathbf r)$. It also has the same wave vector, because the quarter turn leaves the $z$ component of every lattice vector unchanged. The valley state is nondegenerate, so the two functions differ by a factor of modulus one:

$$\psi_+(S\mathbf r)=\lambda\,\psi_+(\mathbf r).$$

**Fixing the sign.** Use the mirror $M(x,y,z)=(y,x,z)$, which also preserves the crystal and the wave vector. Hence $\psi_+(M\mathbf r)=\mu\psi_+(\mathbf r)$, and $\mu^2=1$ because $M^2=1$. Applying $M$, then $S$, then $M$ gives

$$(x,y,z)\to(y,x,z)\to\left(-x,y+\tfrac a4,z+\tfrac a4\right)\to\left(y+\tfrac a4,-x,z+\tfrac a4\right).$$

The inverse of the screw is $S^{-1}(x,y,z)=(y-\tfrac a4,-x,z-\tfrac a4)$. Comparing the two,

$$MSM\,\mathbf r=S^{-1}\mathbf r+\mathbf T,\qquad \mathbf T=\left(\tfrac a2,0,\tfrac a2\right),$$

and $\mathbf T$ is a lattice vector. Now evaluate $\psi_+$ on both sides. The left side gives $\mu^2\lambda\psi_+=\lambda\psi_+$. The right side gives $e^{ik_0a/2}\lambda^{-1}\psi_+$, by Bloch's theorem. Therefore

$$\lambda^2=e^{ik_0a/2}.$$

The sign of $\lambda$ itself remains free, but $\Delta$ needs only its square. Without spin the Hamiltonian is real, so we may take $\psi_-=\psi_+^*$, whose screw factor is $\lambda^*$. Then

$$P(S\mathbf r)=\lambda^*\lambda^*P(\mathbf r)=e^{-ik_0a/2}P(\mathbf r).$$

A different constant phase for $\psi_-$ would multiply both sides equally.

**Moving the interface.** An ideal interface one layer higher has the potential $U'(\mathbf r)=U(S^{-1}\mathbf r)$: the same atoms are substituted one layer up, with their bonds turned by 90°. Let the envelope move with it, $F'(z)=F(z-a/4)$. Substituting $\mathbf r=S\mathbf r'$, which preserves volume,

$$\Delta'=\int F^2(z')\,U(\mathbf r')\,P(S\mathbf r')\,d^3r'=e^{-ik_0a/2}\Delta .$$

The size of the rotation is

$$\frac{k_0a}{2}=\frac{2\pi\kappa}{a}\,\frac a2=\kappa\pi\approx0.85\pi=153^\circ .$$

The minus sign in the exponent belongs to the order $\langle+|U|-\rangle$ and to an upward shift; reversing either one reverses it. Two layers give $-1.70\pi$, equivalent to $+0.30\pi$, in agreement with your lattice-vector argument.

As a numerical illustration, I computed Bloch states from a local pseudopotential with form factors $-0.21$, $0.04$ and $0.08$ Ry at squared reciprocal-vector lengths 3, 8 and 11, in units of $(2\pi/a)^2$. Its band minimum lies at $\kappa=0.854$. Direct integration of the coupling for two barrier positions $a/4$ apart gives a rotation of $-0.854\pi$.

**What happens without the screw.** Average $P$ over the plane. In a crystal with period $a/2$ along $z$, this average is $e^{-2ik_0z}$ times harmonics of $4\pi/a$. A shift by $a/4$ multiplies the even harmonics by $+1$ and the odd ones by $-1$. If their contributions to the coupling are $A$ and $B$,

$$\Delta=A+B,\qquad \Delta'=e^{-i\kappa\pi}(A-B).$$

The screw forces $B=0$ in diamond. Zincblende has two kinds of atom, the screw is lost, and $B$ may survive. I added antisymmetric form factors of 0.07, 0.05 and 0.01 Ry at squared lengths 3, 4 and 11, holding $\kappa$ fixed. The phase then missed the silicon rule by $0.998\pi$, which is almost the other sign in your question. A departure larger than $\pi/2$ means that $(A-B)(A+B)^*$ has a negative real part, $|A|^2-|B|^2<0$, so the odd harmonics dominate in that example. In silicon, a shear that leaves the $x$ and $y$ axes no longer perpendicular likewise allows $B\neq0$, so the rule presumes an unsheared crystal. In the pseudopotential model, with form factors interpolated between shells and no internal relaxation, a shear of 0.5% already lets $B$ outweigh $A$. Merely stretching $x$ relative to $y$ does not. The screw is then lost, but the glide $(x,y,z)\to(-x,y+\tfrac a4,z+\tfrac a4)$, with lengths scaled by the strain, survives. Applied twice it is a lattice translation, so its factor also squares to $e^{ik_0a/2}$ and the same rule follows.

**A dot across a step.** The valley Hamiltonian and its energies are

$$H_v=\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix},\qquad E=\pm|\Delta| ,$$

so the splitting is $2|\Delta|$. A uniform shift of the whole interface changes only the phase and leaves the splitting alone. The phase matters when one electron samples both terraces. With a fraction $p$ of the coupling weight on the raised side,

$$\Delta_{\rm dot}=\Delta\left[(1-p)+p\,e^{-i\kappa\pi}\right].$$

Taking the squared modulus,

$$\left|\frac{\Delta_{\rm dot}}{\Delta}\right|^2=(1-p)^2+p^2+2p(1-p)\cos\kappa\pi=1-2p(1-p)(1-\cos\kappa\pi).$$

For $p=0$ or $1$ the ratio is 1. It is smallest at $p=1/2$, where it becomes $|\cos(\kappa\pi/2)|=\cos76.5^\circ=0.233$. The cancellation is incomplete because the rotation is not quite $\pi$.

**Numbers for a model dot.** Take a barrier of 150 meV below the well, a field of 0.05 MV/cm pressing the electron onto it, and a lateral orbital spacing $\hbar\omega=2$ meV. These are rough typical values for Si/SiGe. Represent each layer by one orbital, with hopping $t_1$ to the next layer and $t_2$ to the second. With $h=a/4=0.1358$ nm and $\theta=kh$,

$$E(\theta)=2t_1\cos\theta+2t_2\cos2\theta .$$

Setting $dE/d\theta=-2\sin\theta\,(t_1+4t_2\cos\theta)=0$ at $\theta_0=k_0h=0.425\pi$ gives $t_1=-4t_2\cos\theta_0$. The curvature there is

$$E''=-2t_1\cos\theta_0-8t_2\cos2\theta_0=8t_2\sin^2\theta_0=\frac{\hbar^2}{m_lh^2}.$$

For $m_l=0.92$ electron masses, $t_2=0.594$ eV and $t_1=-0.555$ eV. Diagonalizing this chain with a sharp barrier gives a valley splitting of 0.698 meV, both before and after a uniform one-layer shift.

Now centre the dot on a step. The half-and-half formula predicts $0.233\times0.698=0.163$ meV. Diagonalizing the chain together with the lateral motion across the step, with transverse mass 0.19 electron masses, gives 0.208 meV, a ratio of 0.298, on a lateral mesh of 1.5 nm. Halving the mesh lowers these to 0.207 meV and 0.296, so the third digit is uncertain.

The difference comes mainly from the field. The raised terrace costs an extra energy

$$eF_zh=(5\ \text{meV/nm})(0.1358\ \text{nm})=0.68\ \text{meV},$$

where $F_z$ is the field. This is not small beside 2 meV, and only 39% of the electron remains on that side. Putting $p=0.393$ into the formula gives 0.31. The coupling, however, is made where the electron touches the barrier. The probabilities inside the barrier on the two sides, relative to the flat interface, are 0.594 and 0.408. Using these as weights,

$$\sqrt{0.594^2+0.408^2+2(0.594)(0.408)\cos153^\circ}\approx0.296,$$

close to the diagonalized ratio.

**Comparison with real devices.** Splittings in Si/SiGe dots are, very roughly, from a few hundredths to a few tenths of a meV, so 0.698 meV is high; the model barrier is atomically sharp. Spreading it smoothly, with a 10–90% width of 0.30 nm, lowers the model splitting to 0.068 meV but leaves the rotation at $-0.850\pi$. That value is for a profile centred midway between two layers; moving the centre between layers changes it between about 0.05 and 0.08 meV. Real barriers are also random alloys. For a Ge fraction $x=0.30$ and a dot of length $\ell=\sqrt{\hbar/(m_t\omega)}=14.2$ nm, the averaged composition of one layer fluctuates by

$$\sqrt{\frac{x(1-x)\,a^2/2}{2\pi\ell^2}}=0.0050 .$$

Here $a^2/2$ is the area per atom in a layer, and $1/(2\pi\ell^2)$ is the integral of the squared Gaussian density. If the barrier height is proportional to $x$, each layer's potential fluctuates by $(150/0.30)\times0.0050\approx2.5$ meV. Weighting the independent barrier layers by the electron's probability in each, and adding in squares, gives a random coupling of 0.011 meV. For a rough estimate, suppose that this coupling has no preferred phase; its component perpendicular to $\Delta$ is then smaller by $\sqrt2$. This is crude, because only a few barrier layers contribute and the phases of successive layers differ by 153°, so their contributions lie near one line. At the sharp interface the perpendicular part is about half of the random coupling.

Against the sharp interface, $|\Delta|=0.349$ meV, the factor $\sqrt2$ gives a phase scatter of only about $0.007\pi$, and the smaller perpendicular part lowers it to about $0.005\pi$. If the same random coupling is set against the graded interface, $|\Delta|=0.034$ meV, the scatter is about $0.07\pi$ at one dot position, and $\sqrt2$ times that, about $0.10\pi$, between two independent positions. Both figures are somewhat low, because grading also puts Ge where the electron is denser and so raises the random coupling. Many grown interfaces are wider than 0.30 nm. Disorder can then dominate, and a measured phase difference no longer identifies a single step. By comparison, an error of 0.01 in $\kappa$ moves the rotation by $0.01\pi$. The thermal energy at 0.1 K, 0.009 meV, is well below the stepped-dot splitting.
